# Ripple of a 1/f spectrum built from one Lorentzian per decade

## Question

I am modelling the low-frequency noise of a small silicon transistor with a few oxide traps. Each trap gives a Lorentzian spectrum. An exercise tells me to take traps of equal variance with relaxation times spaced one per decade, and to show that frequency times spectrum, $fS(f)$, ripples about its mean with an amplitude near 5.5 percent.

I don't see how the ripple can be so small. For one trap, $fS$ has a maximum at the corner frequency. Half a decade away it has fallen to $2\sqrt{10}/11$ of that maximum, a drop of more than 40 percent. I can add terms numerically, but I can't get the amplitude analytically, and I don't know what "mean" refers to. How is it derived, and would a real transistor show this ripple?

## Answer

The mean is taken over the logarithm of frequency. On that axis the traps give identical humps at equal intervals, so their sum is periodic and has a Fourier series. The amplitude is the first coefficient of that series. It is small because each hump falls off gradually and, at half its height, is slightly wider than the spacing (1.14 decades against 1), so neighbouring humps overlap strongly.

### The spectrum of one trap

Let an empty trap capture an electron at rate $c$ and a full one emit it at rate $e$. The probability $P$ of being full obeys

$$\frac{dP}{dt}=c(1-P)-eP=c-(c+e)P .$$

The stationary value is $p=c/(c+e)$, and deviations from it decay as $e^{-t/\tau}$ with $1/\tau=c+e$. A trap that is full at time zero is therefore full at time $t>0$ with probability $p+(1-p)e^{-t/\tau}$.

If filling the trap shifts the threshold voltage by $\Delta V$, the autocovariance of the voltage is

$$C(t)=\Delta V^2\left\{p\left[p+(1-p)e^{-t/\tau}\right]-p^2\right\}=s^2e^{-t/\tau},\qquad s^2=\Delta V^2p(1-p).$$

I use one-sided spectra, normalized so that $\int_0^\infty S\,df$ is the variance. Then

$$S_\tau(f)=4\int_0^\infty C(t)\cos(2\pi ft)\,dt=\frac{4s^2\tau}{1+(2\pi f\tau)^2}.$$

The integral over frequency is $4s^2\tau\cdot\frac{1}{2\pi\tau}\cdot\frac{\pi}{2}=s^2$, as it should be. For independent traps the covariances add, and so do the spectra.

### Equal humps on a logarithmic axis

Put $x=2\pi f\tau=e^v$. Since $f\tau=x/2\pi$,

$$fS_\tau=\frac{2s^2}{\pi}\frac{x}{1+x^2}=\frac{2s^2}{\pi}\frac{1}{e^{v}+e^{-v}}=\frac{s^2}{\pi}\,\mathrm{sech}\,v .$$

Changing $\tau$ moves this hump along the axis without changing its shape or height. The equal height comes from the equal variance.

Now let $\tau_k=10^k\tau_0$ for all integers $k$, and define $L=\ln 10$ and $u=\ln(2\pi f\tau_0)$. Then

$$fS(f)=\frac{s^2}{\pi}G(u),\qquad G(u)=\sum_{k=-\infty}^{\infty}\mathrm{sech}(u+kL).$$

The terms fall exponentially on both sides, so the sum converges. Replacing $u$ by $u+L$ merely renumbers the terms, so $G$ has period $L$, one decade of frequency.

### The Fourier coefficients

Write $G(u)=\sum_n g_ne^{i\omega_nu}$ with $\omega_n=2\pi n/L$. In

$$g_n=\frac1L\int_0^L\sum_k\mathrm{sech}(u+kL)\,e^{-i\omega_nu}\,du$$

substitute $w=u+kL$ in the $k$-th term. The extra phase $e^{i\omega_nkL}=e^{2\pi ink}$ equals 1, and the intervals $[kL,(k+1)L]$ join to cover the whole line:

$$g_n=\frac1L\,I(\omega_n),\qquad I(\omega)=\int_{-\infty}^{\infty}\mathrm{sech}(w)\,e^{-i\omega w}\,dw .$$

To find $I$, integrate $e^{-i\omega z}/\cosh z$ counterclockwise around the rectangle with corners $\pm R$ and $\pm R+i\pi$.

- The bottom side tends to $I$ as $R\to\infty$.
- On the top side $\cosh(w+i\pi)=-\cosh w$ and $e^{-i\omega(w+i\pi)}=e^{\pi\omega}e^{-i\omega w}$. The side is traversed from right to left, which gives a second minus sign, so it contributes $+e^{\pi\omega}I$.
- On the vertical sides $|\cosh z|\ge\sinh R$, so their contribution vanishes.

The enclosed pole is at $z=i\pi/2$. There $\cosh z\approx i(z-i\pi/2)$, so the residue is $e^{\pi\omega/2}/i$. The residue theorem gives

$$I\,(1+e^{\pi\omega})=2\pi i\,\frac{e^{\pi\omega/2}}{i}=2\pi e^{\pi\omega/2}
\quad\Rightarrow\quad I(\omega)=\pi\,\mathrm{sech}\frac{\pi\omega}{2}.$$

With $\omega_n=2\pi n/L$ this is $g_n=(\pi/L)a_n$, where $a_n=\mathrm{sech}(n\pi^2/L)$. Because $a_{-n}=a_n$, the terms $n$ and $-n$ combine into a cosine:

$$fS(f)=\frac{s^2}{L}\left[1+2\sum_{n=1}^{\infty}a_n\cos\big(2\pi n\log_{10}(2\pi f\tau_0)\big)\right].$$

The mean over $\ln f$ is $s^2/L$, since every cosine averages to zero over a decade. This also fixes the noise power: in any interval from $f_1$ to $10f_1$,

$$\int S\,df=\int fS\,d(\ln f)=\frac{s^2}{L}\,L=s^2 .$$

Each decade of frequency carries the variance of one trap.

### The size of the ripple

Here $\pi^2/L=4.2863$. The first three relative amplitudes $2a_n$ are 5.501, 0.0757 and 0.0010 percent. The first harmonic is the 5.5 percent of the exercise.

For the extrema, set $\theta=2\pi u/L$. All $a_n$ are positive, so the sum is largest when all cosines equal 1. This happens at $\theta=0$, where $2\pi f\tau_k=1$ for some $k$: the peaks lie at the corner frequencies. For the troughs, consider the slope of the bracket,

$$-2\sum_{n\ge1}na_n\sin n\theta .$$

The identity $\sin(n+1)\theta=\sin n\theta\cos\theta+\cos n\theta\sin\theta$ gives $|\sin n\theta|\le n|\sin\theta|$ by induction. Hence, for $0<\theta<\pi$,

$$\sum_{n\ge1}na_n\sin n\theta\ \ge\ a_1\sin\theta\left(1-\frac{\sum_{n\ge2}n^2a_n}{a_1}\right).$$

The fraction is 0.057, so the right side is positive and the function falls steadily from $\theta=0$ to $\theta=\pi$. The troughs therefore lie at the geometric midpoints between corners.

There the odd harmonics change sign and the even ones do not. The peak is 1.0558 times the mean and the trough is 0.9457 times the mean. Half their difference is

$$2(a_1+a_3+a_5+\dots)=5.502\ \text{percent}.$$

The second harmonic raises both extrema, which makes the peak slightly higher than the trough is deep.

You can check the peak by hand. At a corner frequency the trap itself contributes $x/(1+x^2)=0.5$, and each nearest neighbour contributes $10/101=0.0990$. With the remaining traps of a nine-trap ladder, and the corner taken at its middle, the sum is 0.7202. The mean of this sum is $\pi/(2L)=0.6822$, and the ratio is 1.056.

This also answers your puzzle. Moving half a decade from a corner weakens that trap's contribution, but you approach the next corner, and its trap makes up most of the loss.

### Other spacings

For one trap every $d$ decades, replace $L$ by $dL$ throughout. With the variance per trap held fixed, the mean becomes $s^2/(dL)$. Half the peak-to-trough distance, relative to that mean, is:

| Spacing (decades) | Half swing (percent) |
|---:|---:|
| 0.5 | 0.076 |
| 1 | 5.50 |
| 1.5 | 23.0 |
| 2 | 46.9 |

For dense traps $\mathrm{sech}\,y\approx2e^{-y}$, so the ripple approaches $4e^{-\pi^2/(dL)}$. It vanishes faster than any power of $d$. The exponent has a simple origin: it is the wave number of the ripple, $2\pi/(dL)$, times the distance $\pi/2$ from the real axis to the nearest pole of the hump.

In the opposite limit the humps separate. At a corner the sum $G$ tends to 1, between corners it tends to 0, and its mean is $\pi/(dL)$. The half swing then grows as $dL/(2\pi)$ and there is no longer a useful $1/f$ law.

### A ladder with ends

Let the times run from $\tau_{\min}$ to $\tau_{\max}$. Relative to the mean $s^2/L$, one trap contributes $(2L/\pi)\,x/(1+x^2)$. This is less than $(2L/\pi)x$ and also less than $(2L/\pi)/x$.

The missing fast traps have $x=10^{-j}\,2\pi f\tau_{\min}$ with $j\ge1$, and $\sum_j10^{-j}=1/9$. The missing slow traps are treated alike with $1/x$. The relative deficit therefore satisfies

$$\text{deficit}<\frac{2L}{9\pi}\left(2\pi f\tau_{\min}+\frac{1}{2\pi f\tau_{\max}}\right).$$

Two decades inside each end corner it is about 0.16 percent of the mean, small beside the ripple. Beyond the ends the $1/f$ law fails: $S$ becomes flat below the lowest corner and falls as $1/f^2$ above the highest.

### A transistor built to this recipe

Take an n-channel silicon transistor at 300 K with a gate area $A=0.5\ \mu\mathrm{m}^2$ and an SiO$_2$ gate oxide of thickness $t=6$ nm and relative permittivity 3.9. Suppose that electrons reach a trap at depth $z$ by elastic tunnelling from the channel. The wave function decays as $e^{-\kappa z}$ and the rate as its square, so

$$\tau=\tau_*e^{2\kappa z},\qquad \kappa=\frac{\sqrt{2m\Phi}}{\hbar}.$$

I use rough typical values: barrier $\Phi=3.1$ eV, tunnelling mass $m$ of 0.4 electron masses, and $\tau_*=10^{-10}$ s. They give $\kappa=5.705\ \mathrm{nm}^{-1}$. One decade in time then corresponds to a depth step of

$$\frac{L}{2\kappa}=0.202\ \mathrm{nm}.$$

Nine traps with times from $10^{-6}$ to $10^2$ s lie at depths from $4\times0.2018=0.81$ nm to $12\times0.2018=2.42$ nm.

Place every trap level at the Fermi level, so that $p=1/2$ and $s^2=\Delta V^2/4$. This is an idealization. At an oxide field near 1 MV/cm and 300 K, a triangular-well estimate puts the Fermi level roughly 40 to 80 meV below the lowest channel subband. The channel has no states at that energy, so the exchange cannot be strictly elastic, and the depth law above is only a model of it. As a first approximation, give every trap the threshold step of a charge at the interface:

$$\Delta V=\frac{qt}{\varepsilon A}=55.7\ \mu\mathrm{V},\qquad s^2=775\ \mu\mathrm{V}^2,\qquad \frac{s^2}{L}=337\ \mu\mathrm{V}^2 .$$

Here $\varepsilon$ is the permittivity of the oxide. At the middle corner, 15.9 Hz, $fS$ is 355 $\mu\mathrm{V}^2$. At the next midpoint, 50.3 Hz, it is 318 $\mu\mathrm{V}^2$. The band two decades inside both end corners runs from 0.16 Hz to 1.6 kHz.

### Would a real device show it?

First compare the trap density. For traps spread uniformly in depth and energy with density $N$, the variance per decade is $\Delta V^2\,N A\,(L/2\kappa)\int p(1-p)\,dE$. Since $p(1-p)=-k_BT\,dp/dE$ for a Fermi occupancy, the integral equals $k_BT$. Setting the result equal to $\Delta V^2/4$ gives

$$N=\frac{1}{4k_BT\,A\,(L/2\kappa)}=9.6\times10^{16}\ \mathrm{cm^{-3}\,eV^{-1}}.$$

Densities inferred from noise vary widely with the oxide and its processing, so this number should be compared with data for the device at hand. Real devices break other assumptions of the recipe: the regular spacing and the equal variances. The irregular spacing alone changes $fS$ far more than the ripple does.

**Random placement.** Let the values of $\ln\tau$ be independent and uniformly spread, with an average of one trap per decade and equal variances. For such Poisson points of density $1/L$, the sum $G$ has mean $\frac1L\int\mathrm{sech}\,v\,dv=\pi/L$ and variance $\frac1L\int\mathrm{sech}^2v\,dv=2/L$. The relative scatter of $fS$ at a given frequency, from device to device, is

$$\frac{\sqrt{2/L}}{\pi/L}=\frac{\sqrt{2L}}{\pi}=68\ \text{percent}.$$

A sample of 40,000 random ladders, each spanning 12 decades, gave 68.5 percent. With $M$ traps per decade the density is $M/L$ and the scatter falls as $1/\sqrt M$. To bring it down to 5.5 percent takes $M\approx(68.3/5.5)^2\approx150$.

**Unequal variances from depth.** With the field at the silicon surface held fixed, the extra field of a trapped charge fills the distance $t-z$ between the charge and the gate. Averaged over the gate area, the threshold step is therefore $\Delta V(1-z/t)$, and the variance carries the factor $(1-z/t)^2$. This is 0.75 for the shallowest trap, 0.53 for the middle one and 0.36 for the deepest. The estimate leaves out uneven current flow in a small channel, which makes the step depend on the trap's lateral position too. In the middle of the band the level drops to about $0.53\times337\approx180\ \mu\mathrm{V}^2$.

There is also a tilt. One decade up in frequency means traps shallower by 0.202 nm, so the logarithm of the variance rises by about

$$\frac{2\times0.2018}{6-1.614}=0.092 .$$

The full sum gives a rise of $fS$ by 9.6 percent per decade at mid-band, comparable with the peak-to-trough ripple of 11 percent of the mean. Averaged over a decade, the spectrum follows $f^{-0.96}$ rather than $f^{-1}$. The ripple makes the local exponent swing about this average, between roughly $-0.81$ and $-1.11$.

**Level energies.** A trap level 50 meV from the Fermi level has $4p(1-p)=\mathrm{sech}^2(E/2k_BT)=0.44$ at 300 K, less than half the variance assumed. The oxide field alone produces such offsets. At 1 MV/cm the levels of identical defects shift by 20 meV per depth step, or 161 meV across the ladder. With the middle level at the Fermi level, the factor falls to 0.16 for the end traps. With the times held fixed, $fS$ then varies across the band between about 0.6 and 1.0 of $s^2/L$.

**Thermal activation.** Capture into oxide traps generally involves lattice relaxation, which the elastic tunnelling model leaves out. If $\tau$ contains a factor $e^{E_a/k_BT}$, a difference of 50 meV in $E_a$ moves a trap by $50/(25.85\,L)=0.84$ decade. That is nearly a full spacing, so activation energies that scatter by this much from trap to trap destroy the regular ladder.

The other corrections I estimated are smaller, for oxide fields up to about 1 MV/cm:

- An oxide field of 1 MV/cm lowers the barrier with depth and compresses the ladder at fixed trap positions. The mean of $fS$ at mid-band rises by about 3 percent, and the corners move to higher frequency by up to about a quarter of a decade.
- For the deepest trap, the tunnelling rate to the gate is about $2\times10^{-6}$ of that to the channel at zero oxide field, if both have the same prefactor and barrier. A field of 1 MV/cm that lowers the barrier towards the gate raises this to about $2\times10^{-5}$, which is still negligible. Both field effects grow quickly: at 4 MV/cm the same model gives a ratio near 0.1, a rise of the mean by about 15 percent and corner shifts of up to about a decade.
- Channel thermal noise, taken as $4k_BT(2/3)/g_m$ for a long channel in saturation with transconductance $g_m=0.1$ mS, is 0.05 percent of the equal-variance trap noise at 1.6 kHz, or about 0.08 percent with the depth factor included.

The 5.5 percent is thus a property of the regular ladder. It makes one Lorentzian per decade an economical way to synthesize $1/f$ noise in a simulation, provided the variances are equal, the ladder extends about two decades beyond the band of interest at each end, and a ripple of this size is acceptable. In a transistor with about one randomly placed trap per decade, the irregular positions would hide it. The numerical output below lists the main values used here.

## Numbers as computed

```
pi^2/ln10 = 4.2863
harmonic 1 relative amplitude = 5.50117 %
harmonic 2 relative amplitude = 0.07569 %
harmonic 3 relative amplitude = 0.00104 %
peak / mean = 1.05578
trough / mean = 0.94573
half peak-to-trough / mean = 5.5022 %
monotonicity ratio (must be < 1) = 0.0568
half swing, spacing 0.5 decades = 0.076 %
half swing, spacing 1.5 decades = 22.964 %
half swing, spacing 2.0 decades = 46.931 %
temperature = 300 K, kT = 25.85 meV
oxide thickness = 6.0 nm, gate area = 0.5 um^2
relative permittivity of oxide = 3.9
barrier = 3.1 eV, mass ratio = 0.4
time prefactor = 1e-10 s
kappa = 5.705 1/nm
depth step per decade = 0.2018 nm
number of traps = 9
shortest, longest time = 1e-06, 1e+02 s
shallowest, middle, deepest trap = 0.807, 1.614, 2.422 nm
threshold step at interface = 55.68 uV
variance per trap = 775.0 uV^2
mean of f*S = 336.6 uV^2
middle corner frequency = 15.92 Hz
next midpoint frequency = 50.33 Hz
f*S at corner = 355.3 uV^2
f*S at midpoint = 318.3 uV^2
x/(1+x^2) at corner: own trap = 0.50000
x/(1+x^2) at corner: each neighbour = 0.09901
x/(1+x^2) at corner: sum of all = 0.72022
mean of that sum, pi/(2 ln10) = 0.68219
usable band = 0.159 to 1592 Hz
largest end deficit in band = 0.163 % of mean
equivalent trap density = 9.58e+16 1/(cm^3 eV)
depth weight of variance: shallowest = 0.749
depth weight of variance: middle = 0.534
depth weight of variance: deepest = 0.356
rise of f*S per decade from depth weight = 9.63 %
random placement scatter, formula = 68.3 %
random placement scatter, sampled = 68.5 %
level offset and activation spread = 50 meV
variance factor at that offset = 0.441
time shift from that spread = 0.84 decades
oxide field = 1.0 MV/cm
change of mean f*S from field = 2.65 %
gate/channel rate ratio, deepest trap = 1.9e-06
transconductance = 0.1 mS
thermal noise = 1.10e-04 uV^2/Hz
thermal/trap noise at top of band = 0.052 %
```
